# Conductivity-Type Change in Silicon Frozen with Equal Boron and Phosphorus: a program that tests the result

```python
# Result under test: a silicon melt with equal atomic amounts of boron and
# phosphorus, frozen from one end with a fully mixed melt and no solid
# diffusion, changes from p-type to n-type at the frozen fraction
#     g* = 1 - (kP/kB)**(1/(kB-kP)),   about 0.84 for kB = 0.8, kP = 0.35.
# g: fraction of silicon atoms frozen; k: solid/liquid dopant ratio at the
# interface; C0: initial dopant content, per cm^3 of solid silicon.
# Extensions: unequal charge, stagnant melt film, phosphorus evaporation.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K_B, K_P = 0.8, 0.35
C0 = 2.0e16                    # cm^-3, chosen
HEIGHT = 25.0                  # cm, chosen
RATE_CM_H = 1.0                # cm/h, chosen
RATE = RATE_CM_H / const.hour  # cm/s
FILM = 0.1                     # cm, rough melt boundary layer
D_MELT = 2.0e-4                # cm^2/s, rough, used for both dopants
EVAP = 1.0e-5                  # cm/s, assumed trial value for phosphorus
D_SOLID = 5.0e-11              # cm^2/s, rough, near the melting point
MASS_B, MASS_P = 10.81, 30.974  # g/mol


def solid_content(k, g, c0=C0):
    return k * c0 * (1 - g) ** (k - 1)


def crossing(kb=K_B, kp=K_P, charge_ratio=1.0, loss=0.0):
    """Frozen fraction at the type change; loss = evaporation/growth speed."""
    return 1 - (charge_ratio * kp / kb) ** (1 / (kb - kp - loss))


def freeze_by_slices(k, c0=C0, evaporation=0.0, slices=100000):
    """Dopant account per unit area, slice after slice in time."""
    dx = HEIGHT / slices
    dt = dx / RATE
    inventory = c0 * HEIGHT
    solid = np.empty(slices)
    for i in range(slices):
        melt = inventory / ((slices - i) * dx)
        solid[i] = k * melt
        inventory -= k * melt * dx + evaporation * melt * dt
    return solid


def counted_crossing(boron, phosphorus):
    p_type = boron > phosphorus
    changes = np.flatnonzero(p_type[1:] != p_type[:-1])
    assert p_type[0] and len(changes) == 1
    return (changes[0] + 1) / len(boron)


# Ideal law against the slice account
g_star = crossing()
boron = freeze_by_slices(K_B)
phosphorus = freeze_by_slices(K_P)
g_counted = counted_crossing(boron, phosphorus)
assert abs(g_counted - g_star) < 1e-4   # first-order slicing error
for g in (0.2, 0.5, 0.84, 0.95):
    i = int(round(g * len(boron)))
    assert abs(boron[i] / solid_content(K_B, g) - 1) < 1e-3
    assert abs(phosphorus[i] / solid_content(K_P, g) - 1) < 1e-3

# Frozen plus molten dopant must equal the charge
for k in (K_B, K_P):
    frozen = quad(lambda g: solid_content(k, g) / C0, 0, g_star)[0]
    molten = solid_content(k, g_star) / (k * C0) * (1 - g_star)
    assert abs(frozen + molten - 1) < 1e-9

# Slope of net doping at the crossing
c_star = solid_content(K_B, g_star)


def net_doping(g):
    return solid_content(K_B, g) - solid_content(K_P, g)


slope = -(K_B - K_P) * c_star / (1 - g_star)
step = 1e-5
slope_numeric = (net_doping(g_star + step) - net_doping(g_star - step)) / (2 * step)
assert abs(slope_numeric / slope - 1) < 1e-6

# Carrier type from local charge neutrality with partly ionized dopants.
# Local neutrality fails inside the junction, so the shift found here is not
# the full shift of the point where holes and electrons are equal.
TEMP = 300.0
KT = const.k * TEMP / const.e          # eV
GAP, LEVEL = 1.12, 0.045               # eV, rough
N_COND, N_VAL = 2.9e19, 3.1e19         # cm^-3, rough


def carriers(g):
    acceptors, donors = solid_content(K_B, g), solid_content(K_P, g)

    def parts(fermi):                  # energy above the valence band edge
        holes = N_VAL * np.exp(-fermi / KT)
        electrons = N_COND * np.exp((fermi - GAP) / KT)
        minus = acceptors / (1 + 4 * np.exp((LEVEL - fermi) / KT))
        plus = donors / (1 + 2 * np.exp((fermi - GAP + LEVEL) / KT))
        return holes, electrons, minus, plus

    def charge(fermi):
        h, e, minus, plus = parts(fermi)
        return h - e + plus - minus

    fermi = brentq(charge, 0.0, GAP, xtol=1e-14)
    return parts(fermi)


def log_hole_electron_ratio(g):
    holes, electrons = carriers(g)[:2]
    return np.log(holes / electrons)


assert log_hole_electron_ratio(g_star - 0.001) > 0
assert log_hole_electron_ratio(g_star + 0.001) < 0
g_carriers = brentq(log_hole_electron_ratio, 0.5, 0.95)
assert abs(g_carriers - g_star) < 1e-6
holes_start = carriers(0.0)[0]

# Unequal charge, equal weights, and the limit without a p-type part
g_excess = crossing(charge_ratio=1.1)
assert abs(counted_crossing(boron, 1.1 * phosphorus) - g_excess) < 1e-4
weight_ratio = MASS_B / MASS_P
g_weight = crossing(charge_ratio=weight_ratio)
assert abs(counted_crossing(boron, weight_ratio * phosphorus) - g_weight) < 1e-4
ratio_limit = K_B / K_P
assert np.all(boron < 1.05 * ratio_limit * phosphorus)

# Stagnant film: closed formula against a finite-difference solution
peclet = RATE * FILM / D_MELT


def k_effective(k):
    return k / (k + (1 - k) * np.exp(-peclet))


def k_effective_numeric(k, n=400):
    dz = FILM / n
    matrix, rhs = np.zeros((n + 1, n + 1)), np.zeros(n + 1)
    matrix[0, :3] = D_MELT * np.array([-3, 4, -1]) / (2 * dz)
    matrix[0, 0] += RATE * (1 - k)
    for i in range(1, n):
        matrix[i, i - 1] = D_MELT / dz**2 - RATE / (2 * dz)
        matrix[i, i] = -2 * D_MELT / dz**2
        matrix[i, i + 1] = D_MELT / dz**2 + RATE / (2 * dz)
    matrix[n, n], rhs[n] = 1.0, 1.0
    return k * np.linalg.solve(matrix, rhs)[0]


keff_b, keff_p = k_effective(K_B), k_effective(K_P)
assert abs(k_effective_numeric(K_B) - keff_b) < 1e-6
assert abs(k_effective_numeric(K_P) - keff_p) < 1e-6
g_film = crossing(keff_b, keff_p)

# Phosphorus evaporation and the speed above which no n-type part forms
g_evap = crossing(loss=EVAP / RATE)
assert abs(counted_crossing(boron, freeze_by_slices(K_P, evaporation=EVAP))
           - g_evap) < 1e-4
evap_limit = (K_B - K_P) * RATE
assert np.all(boron > freeze_by_slices(K_P, evaporation=1.1 * evap_limit))

# Other neglected effects
g_k_shift = crossing(kp=K_P + 0.01)
growth_time = HEIGHT / RATE
diffusion_length = np.sqrt(2 * D_SOLID * growth_time)
atom_density = 8 / (const.value('lattice parameter of silicon') * 100) ** 3

print(f"k boron, k phosphorus: {K_B}, {K_P}")
print(f"kP/kB: {K_P / K_B:.4f}; kB-kP: {K_B - K_P:.2f}")
print(f"ln(kP/kB): {np.log(K_P / K_B):.4f}")
print(f"ln(1-g*): {np.log(1 - g_star):.4f}")
print(f"remaining melt fraction 1-g*: {1 - g_star:.4f}")
print(f"type change g*, formula: {g_star:.4f}")
print(f"type change g*, slice account: {g_counted:.4f}")
print(f"C0 of each dopant: {C0:.2e} cm^-3")
print(f"C0 per million Si atoms: {C0 / atom_density * 1e6:.3f} ppm atomic")
print(f"ingot height: {HEIGHT:.1f} cm; growth rate: {RATE_CM_H:.1f} cm/h")
print(f"growth rate converted: {RATE:.3e} cm/s")
print("g, boron, phosphorus, boron minus phosphorus (cm^-3):")
for g in (0.0, 0.5, 0.8, 0.9):
    print(f"  {g:.1f}  {solid_content(K_B, g):.3e}  "
          f"{solid_content(K_P, g):.3e}  {net_doping(g):+.3e}")
print(f"common concentration at g*: {c_star:.3e} cm^-3")
print(f"height of type change: {g_star * HEIGHT:.2f} cm")
print(f"length of n-type cap: {(1 - g_star) * HEIGHT:.2f} cm")
print(f"net doping slope at g*: {slope:.3e} cm^-3 per unit g")
print(f"net doping gradient at g*: {slope / HEIGHT:.3e} cm^-4")
print(f"10 % more phosphorus: g* = {g_excess:.4f}, shift {g_excess - g_star:+.4f}")
print(f"largest P/B charge ratio with a p-type part: {ratio_limit:.3f}")
print(f"atomic masses B, P: {MASS_B}, {MASS_P} g/mol")
print(f"equal weights: P/B atom ratio {weight_ratio:.3f}, g* = {g_weight:.4f}")
print(f"melt film: {FILM} cm; melt diffusivity: {D_MELT:.1e} cm^2/s")
print(f"film number v*delta/D: {peclet:.4f}")
print(f"effective k boron, phosphorus: {keff_b:.4f}, {keff_p:.4f}")
print(f"with film: g* = {g_film:.4f}, shift {g_film - g_star:+.4f}")
print(f"evaporation speed h: {EVAP:.1e} cm/s; h/v: {EVAP / RATE:.4f}")
print(f"with evaporation: g* = {g_evap:.4f}, shift {g_evap - g_star:+.4f}")
print(f"h above which no n-type part forms: {evap_limit:.3e} cm/s")
print(f"kP raised by 0.01: g* = {g_k_shift:.4f}, shift {g_k_shift - g_star:+.4f}")
print(f"solid diffusivity: {D_SOLID:.1e} cm^2/s")
print(f"growth time: {growth_time / const.hour:.1f} h")
print(f"solid diffusion length, upper estimate: {diffusion_length:.1e} cm")
print(f"temperature for carriers: {TEMP:.0f} K; kT: {KT:.5f} eV")
print(f"gap: {GAP} eV; dopant level depth: {LEVEL} eV")
print(f"band densities, conduction and valence: {N_COND:.1e}, {N_VAL:.1e} cm^-3")
print(f"holes at g=0: {holes_start:.3e} cm^-3")
print(f"holes / net doping at g=0: {holes_start / net_doping(0.0):.4f}")
print(f"size of g* shift from partial ionization, local neutrality assumed: {abs(g_carriers - g_star):.0e}")
print("verified")
```

Output:

```
k boron, k phosphorus: 0.8, 0.35
kP/kB: 0.4375; kB-kP: 0.45
ln(kP/kB): -0.8267
ln(1-g*): -1.8371
remaining melt fraction 1-g*: 0.1593
type change g*, formula: 0.8407
type change g*, slice account: 0.8407
C0 of each dopant: 2.00e+16 cm^-3
C0 per million Si atoms: 0.400 ppm atomic
ingot height: 25.0 cm; growth rate: 1.0 cm/h
growth rate converted: 2.778e-04 cm/s
g, boron, phosphorus, boron minus phosphorus (cm^-3):
  0.0  1.600e+16  7.000e+15  +9.000e+15
  0.5  1.838e+16  1.098e+16  +7.395e+15
  0.8  2.208e+16  1.993e+16  +2.149e+15
  0.9  2.536e+16  3.127e+16  -5.910e+15
common concentration at g*: 2.310e+16 cm^-3
height of type change: 21.02 cm
length of n-type cap: 3.98 cm
net doping slope at g*: -6.527e+16 cm^-3 per unit g
net doping gradient at g*: -2.611e+15 cm^-4
10 % more phosphorus: g* = 0.8031, shift -0.0376
largest P/B charge ratio with a p-type part: 2.286
atomic masses B, P: 10.81, 30.974 g/mol
equal weights: P/B atom ratio 0.349, g* = 0.9846
melt film: 0.1 cm; melt diffusivity: 2.0e-04 cm^2/s
film number v*delta/D: 0.1389
effective k boron, phosphorus: 0.8213, 0.3822
with film: g* = 0.8248, shift -0.0159
evaporation speed h: 1.0e-05 cm/s; h/v: 0.0360
with evaporation: g* = 0.8642, shift +0.0235
h above which no n-type part forms: 1.250e-04 cm/s
kP raised by 0.01: g* = 0.8371, shift -0.0036
solid diffusivity: 5.0e-11 cm^2/s
growth time: 25.0 h
solid diffusion length, upper estimate: 3.0e-03 cm
temperature for carriers: 300 K; kT: 0.02585 eV
gap: 1.12 eV; dopant level depth: 0.045 eV
band densities, conduction and valence: 2.9e+19, 3.1e+19 cm^-3
holes at g=0: 8.896e+15 cm^-3
holes / net doping at g=0: 0.9884
size of g* shift from partial ionization, local neutrality assumed: 1e-09
verified
```
